# The RESURF dose ceiling from vertical depletion before lateral breakdown

## Result and conventions

An n-type epitaxial layer of donor density $N$ and thickness $t$ lies on a p-type substrate of acceptor density $P$. At one side it meets a heavily doped p-type wall. Both p regions are grounded and the layer is reverse biased through a drain contact. If the two junctions are treated as independent, the layer is depleted through its whole thickness no later than the lateral junction reaches its critical field $F$ if and only if

$$
N t\;\le\;\frac{\kappa F}{4\pi}\sqrt{\frac{P}{P+N}} .
\tag{1}
$$

The algebra uses Hartree atomic units, in which the elementary charge is 1 and the permittivity is $\varepsilon=\kappa/4\pi$, with $\kappa$ the relative permittivity. In engineering units the prefactor $\varepsilon F$ becomes $\varepsilon F/q$, and every density in a formula for a field or a voltage is multiplied by $q$.

Since $N$ also stands under the root, (1) is an implicit condition. With $u=N/P$ the ceiling solves

$$
u^2(1+u)=a^2,\qquad a=\frac{\varepsilon F}{Pt}.
\tag{2}
$$

The left side rises from zero without limit for $u>0$, so there is one positive root. It lies between $0$ and $a$, because at $u=a$ the left side is $a^2+a^3>a^2$. Bisection on that interval is safe.

The derivation of (1) assumes uniform doping, abrupt planar junctions, complete ionization in the depleted regions, no mobile charge there, and no normal field at the top surface. The voltage $V$ is the total potential drop across a junction, built-in part included. In two dimensions, under conditions stated below, (1) remains sufficient but is no longer necessary.

## The lateral junction

Let $x$ be the distance into the layer from the wall. The wall is so heavily doped that its own depletion width and voltage are negligible. With the layer depleted over a width $w$, Gauss's law gives a field of magnitude

$$
E(x)=\frac{N}{\varepsilon}(w-x),\qquad 0\le x\le w ,
$$

which vanishes at the edge of the neutral layer and peaks at the wall, where $E_0=Nw/\varepsilon$. The voltage is the area of this triangle:

$$
V=\tfrac12E_0w=\frac{\varepsilon E_0^2}{2N},
\qquad\text{so}\qquad E_0=\sqrt{\frac{2NV}{\varepsilon}} .
\tag{3}
$$

The peak reaches $F$ at

$$
V_{\rm lat}=\frac{\varepsilon F^2}{2N},\qquad
w_{\rm lat}=\frac{\varepsilon F}{N}.
\tag{4}
$$

## The vertical junction

Let $y$ be the depth below the top surface. When the layer has just become fully depleted, the substrate is depleted over a further width $x_p$. The field vanishes at the surface and at the lower depletion edge, so the total charge between them is zero:

$$
Nt-Px_p=0,\qquad x_p=\frac{Nt}{P}.
$$

The field rises linearly to its peak $E_v=Nt/\varepsilon$ at the junction and falls linearly to zero in the substrate. The two triangles together give

$$
V_{\rm dep}=\tfrac12E_v(t+x_p)
=\frac{Nt}{2\varepsilon}\left(t+\frac{Nt}{P}\right)
=\frac{Nt^2}{2\varepsilon}\left(1+\frac NP\right).
\tag{5}
$$

At a smaller voltage the depleted part of the layer has a thickness $x_n<t$. The same argument with $t$ replaced by $x_n$ gives $V=Nx_n^2(1+N/P)/(2\varepsilon)$. Thus $x_n$ grows steadily with $V$, and full depletion occurs once, at $V_{\rm dep}$.

## The dose condition

The required order of events is $V_{\rm dep}\le V_{\rm lat}$. From (4) and (5),

$$
\frac{Nt^2}{2\varepsilon}\left(1+\frac NP\right)\le\frac{\varepsilon F^2}{2N}.
$$

Multiplication by the positive quantity $2\varepsilon N$ gives

$$
(Nt)^2\,\frac{P+N}{P}\le(\varepsilon F)^2 .
$$

Division by $(P+N)/P$ and a square root, with both sides positive, give (1). Each step can be reversed, which proves both directions of the statement within the independent-junction model.

The condition has a geometric reading. Let $r=P/(P+N)$. At the ceiling $Nt=\varepsilon F\sqrt r$, and division by $N$ gives $t=w_{\rm lat}\sqrt r$. The layer must therefore be thinner than the lateral depletion width at breakdown, by a factor that accounts for the voltage spent in the substrate.

Two limits follow from (2).

- **Heavily doped substrate, $P\gg N$.** Here $u\ll1$, so $u=a$ and $Nt=\varepsilon F$. Nearly all of the vertical voltage falls in the layer.
- **Lightly doped substrate, $P\ll N$.** Here $u\gg1$, so $u^3=a^2$, and
$$
Nt=Pt\,a^{2/3}=(Pt)^{1/3}(\varepsilon F)^{2/3}.
$$
The substrate depletion is now much deeper than the layer and takes most of the voltage. The ceiling falls as $P$ is reduced.

For tolerances, let $F$ change at fixed $P$ and $t$. The logarithmic derivative of (2) is

$$
\left(2+\frac{u}{1+u}\right)d\ln u=2\,d\ln F .
$$

Since $u/(1+u)=1-r$,

$$
\frac{d\ln(Nt)}{d\ln F}=\frac{2}{3-r}.
\tag{6}
$$

The exponent lies between $2/3$ and $1$, so a relative error in $F$ gives a somewhat smaller relative error in the dose.

## Does the vertical junction break down first?

At the ceiling the vertical peak field is $E_v=Nt/\varepsilon=F\sqrt r$, which is below $F$. The vertical depletion region is longer, however, and avalanche depends on path length as well as on field. Take an ionization coefficient $\alpha=CE^7$, a rough power law, with the same $C$ in both directions. For a triangular field of peak $E_p$ in material of doping $N$,

$$
\int\alpha\,dx=CE_p^7\,\frac{\varepsilon E_p}{N}\int_0^1(1-s)^7ds
=\frac{C\varepsilon E_p^8}{8N}.
\tag{7}
$$

The vertical junction has one such triangle on each side. The ratio of its integral to the lateral one is

$$
\frac{E_v^8\,(1/N+1/P)}{F^8/N}=r^4\left(1+\frac NP\right)=r^3 ,
$$

because $1+N/P=1/r$. This is less than one, so in this ionization model the planar vertical junction is not the first to avalanche at $V_{\rm dep}$.

## Two dimensions: why the condition is sufficient

In the real geometry the layer near the wall is depleted from the side and from below at once. Consider a deep planar wall at $x=0$ with potential $\phi=0$, a grounded substrate, and a drain contact at potential $V$ on the top surface. The normal field is zero on the rest of that surface and on a symmetry plane through the centre of the drain.

In the full-depletion model $0\le\phi\le V$. Neutral n material has $\phi=V$ and neutral p material has $\phi=0$. Let $\rho_d$ be the dopant charge, $+N$ in the layer and $-P$ in the substrate. The actual charge $\rho$ equals $\rho_d$ where $0<\phi<V$. Electrons can only lower it, where $\phi=V$, and holes can only raise it, where $\phi=0$.

Let $\psi_v(y)$ be the one-dimensional vertical potential at the same $V\le V_{\rm dep}$, and set $g=\phi-\psi_v$. Wherever $g>0$:

- $\phi>\psi_v\ge0$, so no holes contribute to $\phi$ and $\rho_\phi\le\rho_d$;
- $\psi_v<\phi\le V$, so no electrons contribute to $\psi_v$ and $\rho_\psi\ge\rho_d$.

Hence $-\varepsilon\nabla^2g=\rho_\phi-\rho_\psi\le0$ there. Multiply by $g_+=\max(g,0)$ and integrate by parts, with $\partial_n$ the outward normal derivative:

$$
\varepsilon\int|\nabla g_+|^2
=\int g_+(\rho_\phi-\rho_\psi)+\varepsilon\oint g_+\,\partial_n g\;\le\;0 .
$$

The boundary term vanishes. On the wall and at the bottom $\phi=0\le\psi_v$, and at the drain $\phi=V=\psi_v(0)$, so $g_+=0$ on all three. On the remaining boundaries $\partial_ng=0$. Therefore $g_+$ is constant, and since it is zero on the wall it is zero everywhere: $\phi\le\psi_v$.

The same argument works for the lateral potential $\psi_l(x)$, which has charge $N$ at all depths for $x<w$ and equals $V$ beyond. Where $\phi>\psi_l$ one has $\psi_l<V$, so $\rho_\psi=N\ge\rho_d\ge\rho_\phi$. The drain must lie farther from the wall than $w$. Then $\phi\le\psi_l$.

Both bounds have a direct use. At $V=V_{\rm dep}$, $\psi_v<V$ everywhere below the surface, so no neutral layer is left. Also, $\phi$ and $\psi_l$ are both zero at the wall, so the wall field cannot exceed the value $\sqrt{2NV/\varepsilon}$ of (3). If (1) holds, that value is at most $F$ up to $V_{\rm dep}$. This proves sufficiency for a criterion on the peak wall field; the argument does not by itself bound the ionization integral along the surface. Physically, part of the donors' flux ends on substrate acceptors instead of on the wall.

The vertical bound relies on a drain that touches the surface alone. A drain reaching through the layer would hold $\phi=V$ at depths where $\psi_v<V$, and the bound would fail beside it.

## Above the depletion voltage

Far from both ends of a long, fully depleted layer, $\phi$ depends on $y$ alone. The charge is fixed and the surface field is zero, so the surface potential is $V_{\rm dep}$ whatever the drain voltage.

A small disturbance $\delta\phi$ of this plateau obeys $\nabla^2\delta\phi=0$ in a strip of depth $D=t+x_p$, with $\partial_y\delta\phi=0$ at the top. At the lower edge the undisturbed potential and its slope both vanish, so a shift of the edge changes the potential there only in second order, and $\delta\phi=0$ to first order. The slowest mode is

$$
\delta\phi\propto\cos\left(\frac{\pi y}{2D}\right)e^{-\pi s/2D},
$$

where $s$ is the distance from the disturbed end. The influence of the drain thus dies out over a length $2D/\pi$. If the drift region is many such lengths long, the wall field stops rising at $V_{\rm dep}$ and the added voltage falls at the drain end. In such a long region condition (1) keeps the wall field at or below $F$, but it does not set the breakdown voltage of the device. In a short region the wall field goes on rising with the drain voltage, and (1) no longer guarantees that it stays below $F$ above $V_{\rm dep}$.

## Worked example

The round parameters are $\kappa=10$, $F=2.5$ MV/cm, $t=1000$ nm and $P=10^{16}$ cm$^{-3}$. The prefactor is

$$
\frac{\varepsilon F}{q}=1.382\times10^{13}\ {\rm cm^{-2}},
\qquad a=\frac{1.382\times10^{13}}{10^{16}\times10^{-4}}=13.82 .
$$

The root of (2) is $u=5.443$, since $5.443^2\times6.443\simeq191\simeq13.82^2$. The ceiling density is $5.443\times10^{16}$ cm$^{-3}$. Equating voltages obtained by numerical integration of the charge gives $5.442\times10^{16}$ cm$^{-3}$. The ceiling dose is

$$
Nt=1.382\times10^{13}\times0.394=5.44\times10^{12}\ {\rm cm^{-2}},
$$

or 0.872 µC/cm², or $1.52\times10^{-4}$ bohr$^{-2}$. The substrate factor removes about 60 % of the simple estimate $\varepsilon F/q$. At the ceiling the lateral depletion width is 2538 nm, and $V_{\rm lat}=\tfrac12\times2.5\times10^6\times2.538\times10^{-4}\simeq317$ V, equal to $V_{\rm dep}$. The vertical peak field is $0.394\times2.5=0.985$ MV/cm, and the vertical ionization integral is 0.0037 of the lateral one.

Now take a design with $N=4\times10^{16}$ cm$^{-3}$, a dose of $4\times10^{12}$ cm$^{-2}$. Its vertical peak field is $2.5\times4/13.82=0.724$ MV/cm and its depleted depth is $1000+4000=5000$ nm. Hence

$$
V_{\rm dep}=\tfrac12\times0.724\times10^6\times5\times10^{-4}=181\ {\rm V},
$$

against $V_{\rm lat}=432$ V. The one-dimensional wall field at $V_{\rm dep}$ is $2.5\sqrt{181/431.7}=1.62$ MV/cm.

A two-dimensional solution was computed with 40000 nm from the wall to the drain centre, a contact reaching 2000 nm from its centre, and a model depth of 18000 nm. At $V_{\rm dep}$ its potential was tested against both one-dimensional bounds and exceeded neither by more than 1 % of $V_{\rm dep}$. The wall field behaves as follows.

| Total drop | Wall field (MV/cm) |
|---|---|
| $V_{\rm dep}/2$ | 0.891 |
| $V_{\rm dep}$ | 0.981 |
| $2V_{\rm dep}$ | 0.981 |

The last digit of each entry falls by one unit under grid refinement: a grid twice as fine in each direction gives 0.980 MV/cm at $V_{\rm dep}$. At $2V_{\rm dep}$ the surface potential midway along the layer is 181.2 V, the predicted plateau. The decay length $2D/\pi$ is about 3200 nm, far less than the drift length, which accounts for the saturation. The other 181 V falls near the drain. The vertical junction field below the drain centre is then about 1.15 MV/cm (rounded to 1.2 in the output), compared with 0.724 MV/cm under the plateau. The lateral field at the contact edge is singular in this idealized geometry, so these results give no breakdown voltage for the drain end.

At the ceiling of (1) the two-dimensional wall field is 1.45 MV/cm, well below $F$. With $t$ and $P$ held fixed, it reaches $F$ at $V_{\rm dep}$ when the dose is 1.53 times larger, $8.3\times10^{12}$ cm$^{-2}$. That second ceiling belongs to this planar wall and to a criterion on peak field alone. The two-dimensional field decays more slowly from the wall than the one-dimensional triangle. With $\alpha=CE^7$, the integral along the surface at that dose is about 1.2 times the value (7) takes for peak $F$ at the same doping, so an avalanche criterion gives a slightly lower dose. At the ceiling of (1) the same ratio is about 0.015.

## Real devices and the size of the omissions

The parameters lie in the rough regime of a lateral 4H-SiC device: a relative permittivity near 10 and a critical field of a few MV/cm. The doping and thickness are round choices. The shifts below are relative to the one-dimensional ceiling of $5.44\times10^{12}$ cm$^{-2}$, with one assumption changed at a time.

- **Critical field and doping.** Setting (7) to one gives $F\propto N^{1/8}$. If 2.5 MV/cm applies at $10^{16}$ cm$^{-3}$, the ceiling rises by 18 %.
- **Direction of the field.** The $F$ in (1) belongs to the lateral direction. If it is 20 % lower than assumed, the ceiling falls by 15 %, in accord with (6).
- **Dielectric anisotropy.** With lateral and vertical permittivities $\varepsilon_l$ and $\varepsilon_v$ in (4) and (5), $\varepsilon$ in (1) becomes $\sqrt{\varepsilon_l\varepsilon_v}$. A vertical value 5 % higher raises the ceiling by 1.7 %.
- **Surface charge.** A fixed positive sheet of density $Q$ on the surface must also be balanced by the substrate, so
$$
V_{\rm dep}=\frac1\varepsilon\left[\frac{Nt^2}{2}+Qt+\frac{(Nt+Q)^2}{2P}\right].
$$
For $Q=10^{12}$ cm$^{-2}$ the permitted donor dose falls by 12 %. This estimate leaves the lateral junction unchanged. The same charge also raises the field at the wall near the surface. If the ideal sheet reaches the wall, the field grows logarithmically towards the corner, so a criterion on peak field fails there. The 12 % therefore describes the vertical junction's share alone, not the total loss.

The design dose is 26.5 % below the ceiling. If the losses from a lower lateral field and from surface charge are simply added, they come to 27 % and consume that margin. What remains is the two-dimensional relief, which depends on the shape of the wall. A curved lateral junction lies outside the proof above and needs its own field calculation. So does a surface covered by oxide or a field plate: the proof, the plateau at $V_{\rm dep}$ and the decay length $2D/\pi$ all assume no normal field at the top surface. For the design above, a thick cover of relative permittivity 3.9, with the grounded wall continued upward through it, lowers the wall field from 0.98 to about 0.80 MV/cm and the mid-layer potential at $2V_{\rm dep}$ from 181 to about 174 V. Other electrode shapes give other shifts.

Some other omissions can be gauged at an assumed 450 K, though not all as a shift of the dose. If all acceptors are ionized, a wall doped at $10^{19}$ cm$^{-3}$ has a built-in voltage larger than that of the substrate junction by about $k_BT\ln(10^{19}/10^{16})=0.27$ V (with $k_BT$ in eV), under 0.1 % of 317 V. Incomplete ionization in the neutral p regions, which is common in 4H-SiC, makes the difference smaller. A depletion edge is not abrupt: with Boltzmann carriers and complete ionization, the carrier density falls from 90 % to 10 % of the doping over about 3.4 Debye lengths. The Debye length in the design layer is 23 nm, so an edge there is about 80 nm wide, or 8 % of $t$. In the substrate, which has a quarter of the doping, the Debye length is 46 nm and the edge is about 160 nm wide, or 4 % of the 4000 nm depleted there. For a gap of 3.2 eV and a mass of 0.4 electron masses, the semiclassical exponential factor for tunnelling through a triangular barrier at field $F$ is near $10^{-43}$, so tunnelling is negligible. The design doping is about 0.1 % of the effective density of conduction states, so the electrons are not degenerate. The change of $F$ with temperature is not modelled; (6) converts a known change into a change of dose.

In use, $N$ in (1) is the net, electrically active donor density, and $F$ is the lateral critical field at that doping and at the operating temperature. The numerical output below lists the inputs and main results.

## Calculated quantities

```
relative permittivity: 10
critical field F: 2.5 MV/cm
layer thickness t: 1000 nm
substrate acceptors P: 1e+16 cm^-3
prefactor eps F/q: 1.382e+13 cm^-2
ceiling donor density: 5.443e+16 cm^-3
ceiling dose: 5.443e+12 cm^-2
ceiling dose: 0.8721 uC/cm2
ceiling dose: 0.0001524 bohr^-2
root factor at ceiling: 0.394
V_dep = V_lat at ceiling: 317.3 V
ceiling density by integration: 5.442e+16 cm^-3
substrate depletion at ceiling: 5443 nm
lateral depletion at ceiling: 2538 nm
vertical peak field at ceiling: 0.9849 MV/cm
vertical/lateral ionization integral: 0.00374
design donor density: 4e+16 cm^-3
design dose: 4e+12 cm^-2
design V_dep: 181 V
design V_lat: 431.7 V
design 1D wall field at V_dep: 1.62 MV/cm
2D length, wall to drain centre: 40000 nm
2D drain contact, edge to centre: 2000 nm
2D model depth: 18000 nm
2D wall field at V_dep/2: 0.891 MV/cm
2D wall field at V_dep: 0.981 MV/cm
2D wall field at 2 V_dep: 0.981 MV/cm
2D wall field, finer grid, V_dep: 0.98 MV/cm
2D plateau at 2 V_dep: 181.2 V
2D junction field below drain, 2 V_dep: 1.2 MV/cm
2D wall field at 1D ceiling: 1.45 MV/cm
2D ceiling / 1D ceiling: 1.53
2D ceiling dose: 8.32e+12 cm^-2
reference doping for F: 1e+16 cm^-3
dose shift, doping-dependent F: 17.7 %
assumed lateral field reduction: 20 %
dose shift, lower lateral F: -14.6 %
assumed vertical/lateral permittivity: 1.05
dose shift, dielectric anisotropy: 1.73 %
assumed fixed surface charge: 1e+12 cm^-2
donor-dose shift, surface charge: -12.4 %
temperature of use: 450 K
assumed wall acceptors: 1e+19 cm^-3
built-in voltage mismatch: 0.268 V
Debye length in design layer: 23.1 nm
assumed band gap: 3.2 eV
assumed effective mass: 0.4 electron masses
log10 tunnelling probability at F: -43
assumed conduction valleys: 3
design donors / band density: 0.0011
```
